# Salt–charge decomposition of a multicomponent electrolyte: solution key

**Question.** An electrolyte contains $n\ge 3$ species, at least two of them ions. Its transport obeys the Onsager–Stefan–Maxwell (OSM) equations. (a) Write these equations in resistance form and count their coefficients. (b) Change from species to $n-1$ neutral components plus charge. (c) Remove the reference velocity. (d) Derive the current law and the component fluxes. (e) Show that the new coefficients are equivalent to the old ones. (f) Evaluate them for a model of LiPF₆ in EC and EMC.

## Premises and conventions

1. Temperature and pressure are uniform, the medium is isotropic, and every species concentration $c_i$ is positive. The total concentration is $c_T=\sum_i c_i$.
2. Species $i$ has charge number $z_i$, velocity $\mathbf v_i$, molar flux $\mathbf N_i=c_i\mathbf v_i$ and electrochemical potential $\tilde\mu_i$. The current density is $\mathbf i=F\sum_i z_i\mathbf N_i$.
3. The liquid is locally electroneutral: $\sum_i z_ic_i=0$.
4. The Gibbs–Duhem equation holds in the form $\sum_i c_i\nabla\tilde\mu_i=0$. The electrical parts of the $\tilde\mu_i$ cancel in this sum by premise 3.
5. The OSM equations are, with $D_{ij}=D_{ji}$,

$$-c_i\nabla\tilde\mu_i=RT\sum_{j\ne i}\frac{c_ic_j}{c_TD_{ij}}(\mathbf v_i-\mathbf v_j).\tag{1}$$

6. Relative motion of the species dissipates free energy: the rate $-\sum_i\mathbf N_i\cdot\nabla\tilde\mu_i$ is positive unless all $\mathbf v_i$ are equal.

A bold symbol is a vector in space. Matrices act on species or component indices, separately for each Cartesian direction. A superscript T denotes the transpose.

## (a) Resistance form and count (3 marks)

Divide (1) by $c_i$ and insert $\mathbf v_i=\mathbf N_i/c_i$. This gives

$$-\nabla\tilde\mu_i=\sum_jK_{ij}\mathbf N_j,\qquad K_{ij}=-\frac{RT}{c_TD_{ij}}\ (i\neq j),\qquad K_{ii}=\frac{RT}{c_T}\sum_{j\ne i}\frac{c_j}{c_iD_{ij}}.\tag{2}$$

The matrix $K$ is symmetric because $D_{ij}=D_{ji}$. The diagonal entries give

$$\sum_jK_{ij}c_j=0,\tag{3}$$

so a common velocity of all species causes no friction. Multiplying (2) by $\mathbf N_i$ and summing gives the dissipation rate

$$\sum_{i,j}K_{ij}\,\mathbf N_i\cdot\mathbf N_j=\frac{RT}{c_T}\sum_{i<j}\frac{c_ic_j}{D_{ij}}|\mathbf v_i-\mathbf v_j|^2.\tag{4}$$

Positive $D_{ij}$ are therefore sufficient for premise 6. In matrix terms, premise 6 says that $K$ is positive semidefinite and that its null vectors are the multiples of $c$.

The off-diagonal entries of $K$ fix the diagonal ones through (3). The number of independent coefficients is the number of pairs, $n(n-1)/2$.

## (b) Neutral components plus charge (5 marks)

The vectors orthogonal to $z=(z_1,\dots,z_n)$ form a space of dimension $n-1$. Choose a basis $\nu_1,\dots,\nu_{n-1}$ of it. Each $\nu_k$ is the formula of a neutral component, with chemical potential

$$\mu_k=\sum_i\nu_{ki}\tilde\mu_i,\qquad \sum_i\nu_{ki}z_i=0.$$

The electrical parts cancel in $\mu_k$. One more combination is needed to carry the electrical state. Choose numbers $a_i$ with $\sum_ia_iz_i=1$ and define the potential $\Phi$ by

$$F\Phi=\sum_ia_i\tilde\mu_i.\tag{5}$$

The convention used in part (f) is $F\Phi=\tilde\mu_{\mathrm{Li^+}}$. Up to a constant, this is the potential of a lithium reference electrode in equilibrium with the liquid at that point. To see this, write the equilibrium Li ⇌ Li⁺ + e⁻ as $\mu_{\mathrm{Li}}=\tilde\mu_{\mathrm{Li^+}}-F\Phi_{\text{metal}}$, where $\mu_{\mathrm{Li}}$ is constant.

Let $A$ be the $n\times n$ matrix with rows $\nu_1,\dots,\nu_{n-1},a$. By construction

$$Az=(0,\dots,0,1)^{\mathsf T}.\tag{6}$$

$A$ is invertible. Suppose a combination $\sum_k\lambda_k\nu_k+\lambda a$ vanishes. Its product with $z$ is $\lambda$, so $\lambda=0$. The $\lambda_k$ then vanish because the $\nu_k$ form a basis.

Define new fluxes $\mathbf J$ and new concentrations $C$ by

$$\mathbf N=A^{\mathsf T}\mathbf J,\qquad c=A^{\mathsf T}C.\tag{7}$$

Their last entries follow from (6):

$$\mathbf J_n=(Az)^{\mathsf T}\mathbf J=z^{\mathsf T}\mathbf N=\mathbf i/F,\qquad C_n=(Az)^{\mathsf T}C=z^{\mathsf T}c=0.\tag{8}$$

The last flux is the current in molar units. The last concentration is the charge density in molar units, and electroneutrality sets it to zero. For $k<n$, $\mathbf J_k$ and $C_k$ are the flux and concentration of neutral component $k$. The components are taken such that every $C_k$ with $k<n$ is positive.

Collect the potentials in $m=A\tilde\mu=(\mu_1,\dots,\mu_{n-1},F\Phi)^{\mathsf T}$. Multiplying (2) by $A$ and using (7) gives

$$-\nabla m=H\mathbf J,\qquad H=AKA^{\mathsf T}.\tag{9}$$

$H$ is symmetric and positive semidefinite, since $x^{\mathsf T}Hx=(A^{\mathsf T}x)^{\mathsf T}K(A^{\mathsf T}x)$. This form vanishes when $A^{\mathsf T}x$ is a multiple of $c=A^{\mathsf T}C$, that is, when $x$ is a multiple of $C$, and for no other $x$. Hence

$$HC=0,\qquad C=(C_1,\dots,C_{n-1},0)^{\mathsf T}.\tag{10}$$

The Gibbs–Duhem equation becomes $c^{\mathsf T}\nabla\tilde\mu=C^{\mathsf T}\nabla m=0$. Because $C_n=0$, the potential drops out:

$$\sum_{k=1}^{n-1}C_k\nabla\mu_k=0.\tag{11}$$

## (c) Removing the reference velocity (3 marks)

Select one neutral component $s$ as reference, with velocity $\mathbf v_s=\mathbf J_s/C_s$, and define relative fluxes

$$\mathbf J_k^{\circ}=\mathbf J_k-C_k\mathbf v_s.$$

By (10), $H\mathbf J=H\mathbf J^{\circ}$. The relative flux of $s$ is zero. The last entry remains $\mathbf i/F$ because $C_n=0$, so the current does not depend on the reference velocity.

Row $s$ of (9) can be omitted: the product of $C^{\mathsf T}$ with (9) is an identity by (10) and (11), and since $C_s\neq0$, row $s$ follows from the others. Column $s$ multiplies zero. What remains is

$$\begin{pmatrix}-\nabla\mu\\-F\nabla\Phi\end{pmatrix}=\begin{pmatrix}B&b\\b^{\mathsf T}&r\end{pmatrix}\begin{pmatrix}\mathbf J^{\circ}\\\mathbf i/F\end{pmatrix}.\tag{12}$$

Here $\mu$ and $\mathbf J^\circ$ list the $n-2$ neutral components other than $s$, $B$ is a symmetric $(n-2)\times(n-2)$ matrix, $b$ is a column and $r$ is a number.

The block matrix in (12) is positive definite. To prove it, extend a nonzero vector of length $n-1$ by a zero at position $s$. The result is not a multiple of $C$, since $C_s\ne0$, and its quadratic form with $H$ is therefore positive. In particular $B$ is positive definite and invertible.

## (d) Fluxes and current law (6 marks)

Solve the first row of (12) for the fluxes:

$$\mathbf J^{\circ}=-L\nabla\mu+\xi\,\frac{\mathbf i}{F},\qquad L=B^{-1},\qquad \xi=-B^{-1}b.\tag{13}$$

At uniform composition, $\xi_k$ is the number of moles of component $k$ carried, relative to component $s$, per mole of charge passed. It is the migration coefficient of that component.

Insert (13) into the second row of (12), using $b^{\mathsf T}=-\xi^{\mathsf T}B$ and $BL=1$:

$$-F\nabla\Phi=b^{\mathsf T}\mathbf J^{\circ}+r\frac{\mathbf i}{F}=\xi^{\mathsf T}\nabla\mu+\left(r-\xi^{\mathsf T}B\xi\right)\frac{\mathbf i}{F}.\tag{14}$$

Define the conductivity by

$$\kappa=\frac{F^2}{r-\xi^{\mathsf T}B\xi}=\frac{F^2}{r-b^{\mathsf T}B^{-1}b}.\tag{15}$$

Multiplying (14) by $\kappa/F$ and rearranging gives

$$\boxed{\ \mathbf i=-\kappa\nabla\Phi-\frac{\kappa}{F}\sum_{k}\xi_k\nabla\mu_k\ }\tag{16}$$

The sum may run over all $n-1$ neutral components, with $\xi_s=0$. Adding a common multiple $\alpha C_k$ to every $\xi_k$ leaves (16) unchanged by (11). Such a shift is a change of reference velocity. The $n-1$ migration coefficients thus contain $n-2$ independent ones.

**Sign of the coefficients.** Complete the square in the dissipation rate, using $b=-B\xi$:

$$-\sum_i\mathbf N_i\cdot\nabla\tilde\mu_i=\left(\mathbf J^{\circ}-\xi\frac{\mathbf i}{F}\right)^{\mathsf T}B\left(\mathbf J^{\circ}-\xi\frac{\mathbf i}{F}\right)+\frac{|\mathbf i|^2}{\kappa}.\tag{17}$$

Products of spatial vectors are scalar products here. Take $\mathbf i\ne0$ and $\mathbf J^\circ=\xi\mathbf i/F$. The first term vanishes while the left side is positive, so $\kappa>0$. The entries of $\xi$ may have either sign.

**Diffusivities.** $L$ is symmetric and positive definite, as the inverse of such a matrix. Scaling gives it the dimension of diffusivity:

$$\mathcal D_{kl}=\frac{RT\,L_{kl}}{\sqrt{C_kC_l}}.\tag{18}$$

The scaling multiplies $L$ from both sides by the same positive diagonal matrix, so $\mathcal D$ is also symmetric and positive definite. These diffusivities belong to gradients of chemical potential, not of concentration.

**Potential convention.** Let another potential obey $F\Phi'=F\Phi+\sum_k\lambda_k\mu_k$. Substituting $\Phi$ in (16) keeps $\kappa$ and replaces each $\xi_k$ by $\xi_k-\lambda_k$. Migration coefficients in the current law have to be quoted together with the definition of $\Phi$.

## (e) Equivalence and final count (3 marks)

| Coefficient | Independent entries |
|---|---|
| conductivity $\kappa$ | $1$ |
| migration coefficients $\xi_k$ | $n-2$ |
| symmetric block $\mathcal D_{kl}$ | $(n-1)(n-2)/2$ |

The sum is

$$1+(n-2)+\frac{(n-1)(n-2)}2=(n-1)\left(1+\frac{n-2}{2}\right)=\frac{n(n-1)}2,$$

which equals the count in (a). The map can also be reversed. Given $\kappa>0$, any real $\xi$ and a symmetric positive definite $\mathcal D$, obtain $L$ from (18) and then

$$B=L^{-1},\qquad b=-B\xi,\qquad r=\frac{F^2}{\kappa}+\xi^{\mathsf T}B\xi.\tag{19}$$

The condition $HC=0$ with symmetry supplies row and column $s$ of $H$, and $K=A^{-1}H(A^{-1})^{\mathsf T}$ returns the OSM matrix. By (17) the recovered matrix satisfies premise 6. The two sets of coefficients therefore carry the same information at a given composition and temperature.

## (f) LiPF₆ in EC and EMC (5 marks)

**Species and components.** Take Li⁺ (+), PF₆⁻ (−), EC (E) and EMC (M) as the species, so $n=4$, and assume complete dissociation. The neutral components are the salt (e), EC and EMC, with EMC as reference. With $F\Phi=\tilde\mu_+$,

$$A=\begin{pmatrix}1&1&0&0\\0&0&1&0\\0&0&0&1\\1&0&0&0\end{pmatrix},\qquad \mathbf N_+=\mathbf J_e+\frac{\mathbf i}{F},\qquad \mathbf N_-=\mathbf J_e.\tag{20}$$

At uniform composition the cation's share of the current, relative to EMC, is therefore $t_+=1+\xi_e$. The six OSM coefficients become one conductivity, two migration coefficients and three diffusivities.

**Data.** The temperature is 298.15 K. The concentrations are $c_e=c_+=c_-$ = 1000 mol m⁻³, $c_E$ = 4500 mol m⁻³ and $c_M$ = 6500 mol m⁻³. The following OSM diffusivities are assumed parameters of a model electrolyte, and the results below are the model's.

| Pair | Assumed $D_{ij}$ / m² s⁻¹ |
|---|---|
| Li⁺, PF₆⁻ | 5 × 10⁻¹¹ |
| Li⁺, EC | 1.5 × 10⁻¹⁰ |
| Li⁺, EMC | 2.5 × 10⁻¹⁰ |
| PF₆⁻, EC | 4 × 10⁻¹⁰ |
| PF₆⁻, EMC | 3.5 × 10⁻¹⁰ |
| EC, EMC | 8 × 10⁻¹⁰ |

**Reduced matrix.** Put $y_{ij}=D_{EM}/D_{ij}$ and $S=RT/(c_TD_{EM})$, and write $B=S\beta$, $b=S\eta$, $r=S\rho$. Then $H=AKA^{\mathsf T}$ gives

$$\beta_{ee}=\frac{c_E(y_{+E}+y_{-E})+c_M(y_{+M}+y_{-M})}{c_e},\qquad \beta_{eE}=-(y_{+E}+y_{-E}),$$

$$\beta_{EE}=\frac{c_e(y_{+E}+y_{-E})+c_M}{c_E},\qquad \eta_e=\frac{c_Ey_{+E}+c_My_{+M}}{c_e},\qquad \eta_E=-y_{+E},\qquad \rho=\eta_e+y_{+-}.$$

The cation–anion diffusivity enters $\rho$ alone. At fixed concentrations and fixed other $D_{ij}$, it changes $\kappa$ and leaves $\xi$ and $\mathcal D$ unchanged.

**Coefficients.** With $\Delta=\beta_{ee}\beta_{EE}-\beta_{eE}^2$, inversion of the $2\times2$ block gives

$$\xi_e=-\frac{\beta_{EE}\eta_e-\beta_{eE}\eta_E}{\Delta},\qquad \xi_E=-\frac{\beta_{ee}\eta_E-\beta_{eE}\eta_e}{\Delta},\qquad \kappa=\frac{F^2}{S(\rho+\xi_e\eta_e+\xi_E\eta_E)},$$

$$L_{ee}=\frac{\beta_{EE}}{S\Delta},\qquad L_{eE}=-\frac{\beta_{eE}}{S\Delta},\qquad L_{EE}=\frac{\beta_{ee}}{S\Delta}.$$

| Result | Value |
|---|---|
| $\kappa$ / S m⁻¹ | 1.24 |
| $\xi_e$ | −0.627 |
| $\xi_E$ | 0.239 |
| $\mathcal D_{ee}$ / m² s⁻¹ | 2.03 × 10⁻¹⁰ |
| $\mathcal D_{eE}$ / m² s⁻¹ | 2.29 × 10⁻¹⁰ |
| $\mathcal D_{EE}$ / m² s⁻¹ | 1.01 × 10⁻⁹ |

The cation's share is $t_+$ = 0.373. The positive $\xi_E$ means that, at uniform composition, current carries EC in its own direction relative to EMC.

**Potential gradient.** At a plane normal to $x$, let the current density be 10 A m⁻². Let the gradients of $\mu_e$ and $\mu_E$ be −2000 and 300 J mol⁻¹ mm⁻¹. Equation (11) then fixes the EMC gradient at 100 J mol⁻¹ mm⁻¹. Solving (16) for the potential gradient gives

$$-\frac{d\Phi}{dx}=\frac{i}{\kappa}+\frac1F\left(\xi_e\frac{d\mu_e}{dx}+\xi_E\frac{d\mu_E}{dx}\right).$$

The ohmic term is 8.05 V m⁻¹ and the composition term is 13.7 V m⁻¹. Their sum is

$-d\Phi/dx$ = **21.8 V m⁻¹**.

In this state the composition term is the larger of the two. Equation (13) gives the fluxes relative to EMC: 4.03 × 10⁻⁵ mol m⁻² s⁻¹ for the salt and −1.33 × 10⁻⁴ mol m⁻² s⁻¹ for EC. With (20), these fluxes and this potential gradient satisfy all four species equations (1).